# Singlet-triplet splitting of a Hubbard dimer in broken-symmetry Hartree-Fock

Two neighbouring point defects, or two dangling bonds at one defect, each contribute one localized orbital to the gap of a semiconductor. The orbitals $a$ and $b$ are real, orthogonal and equivalent, and together they hold two electrons. Take

$$H=-t\sum_\sigma\left(a_\sigma^\dagger b_\sigma+b_\sigma^\dagger a_\sigma\right)+U\left(n_{a\uparrow}n_{a\downarrow}+n_{b\uparrow}n_{b\downarrow}\right),\qquad t,U>0 .$$

The zero of energy is two electrons on separate sites without hopping. A splitting is always the triplet energy minus the energy of the singlet, or of the state that stands in for it, so a positive value means antiferromagnetic coupling.

## Part (a)

**Question.** Find the exact singlet-triplet splitting $J$ and its limits for small and large $U/t$.

**Answer.** With one electron of each spin there are four states:

$$|1\rangle=a_\uparrow^\dagger b_\downarrow^\dagger|0\rangle,\quad |2\rangle=b_\uparrow^\dagger a_\downarrow^\dagger|0\rangle,\quad |A\rangle=a_\uparrow^\dagger a_\downarrow^\dagger|0\rangle,\quad |B\rangle=b_\uparrow^\dagger b_\downarrow^\dagger|0\rangle .$$

The first two are covalent, the last two ionic. The up operator always stands first, so moving one electron produces no sign beyond the $-t$ in $H$:

$$H|1\rangle=H|2\rangle=-t(|A\rangle+|B\rangle),$$
$$H|A\rangle=U|A\rangle-t(|1\rangle+|2\rangle),\qquad H|B\rangle=U|B\rangle-t(|1\rangle+|2\rangle).$$

To identify the spins, apply $S_+$, which turns a down electron into an up electron. It gives $S_+|1\rangle=a_\uparrow^\dagger b_\uparrow^\dagger|0\rangle$ and $S_+|2\rangle=b_\uparrow^\dagger a_\uparrow^\dagger|0\rangle=-a_\uparrow^\dagger b_\uparrow^\dagger|0\rangle$. The sum $|1\rangle+|2\rangle$ is therefore annihilated and is a singlet, while $|T_0\rangle=(|1\rangle-|2\rangle)/\sqrt2$ belongs to the triplet. Both ionic states are singlets by the Pauli principle.

Since $H|1\rangle=H|2\rangle$, we have $H|T_0\rangle=0$, and the triplet energy is $E_T=0$. For the singlets define $|C\rangle=(|1\rangle+|2\rangle)/\sqrt2$ and $|I\rangle=(|A\rangle+|B\rangle)/\sqrt2$. Then

$$H|C\rangle=-2t|I\rangle,\qquad H|I\rangle=U|I\rangle-2t|C\rangle .$$

In the odd combination $(|A\rangle-|B\rangle)/\sqrt2$ the hopping terms cancel, and its energy is $U$. The even block gives $E(E-U)-4t^2=0$, whose lower root is $E_S=\tfrac12\left[U-\sqrt{U^2+16t^2}\right]$. Hence

$$J=E_T-E_S=\tfrac12\left[\sqrt{U^2+16t^2}-U\right]=\frac{8t^2}{\sqrt{U^2+16t^2}+U}.$$

The last form follows on multiplying and dividing by $\sqrt{U^2+16t^2}+U$. For $U\to0$, $J\to2t$, the cost of promoting one electron from the bonding to the antibonding orbital. For $U\gg t$, $J\to4t^2/U$.

## Part (b)

**Question.** In unrestricted Hartree-Fock the state is one determinant with one spin-up and one spin-down orbital, which may differ. Find its lowest energy for every $U/t$, without assuming that the two orbitals are mirror images. Find also the Hartree-Fock triplet energy.

**Answer.** Write the orbitals as

$$u=\cos\tfrac A2\,a+e^{i\phi}\sin\tfrac A2\,b,\qquad d=\cos\tfrac B2\,a+e^{i\chi}\sin\tfrac B2\,b,\qquad 0\le A,B\le\pi .$$

The hopping energy is $-t(\sin A\cos\phi+\sin B\cos\chi)$. The phases do not affect the site densities, so $\phi=\chi=0$ is optimal. The repulsion is $U$ times the probability that both electrons share a site. With $\cos^2(A/2)=(1+\cos A)/2$ and its companions,

$$\tfrac14\left[(1+\cos A)(1+\cos B)+(1-\cos A)(1-\cos B)\right]=\tfrac12(1+\cos A\cos B).$$

Now set $\sigma=\sin\frac{A+B}2$ and $s=\cos\frac{A-B}2$, both between 0 and 1. The sum formulas give $\sin A+\sin B=2\sigma s$ and

$$\cos A\cos B=\tfrac12[\cos(A+B)+\cos(A-B)]=\tfrac12[(1-2\sigma^2)+(2s^2-1)]=s^2-\sigma^2 .$$

The energy is therefore

$$E=\frac U2(1+s^2-\sigma^2)-2t\sigma s .$$

Its derivative with respect to $\sigma$ is $-U\sigma-2ts\le0$, so for any $s$ the best choice is $\sigma=1$. This can be reached for every $s$ by taking $A+B=\pi$, which makes the orbitals mirror images. The remaining variable is their overlap, because $\langle u|d\rangle=\cos\frac A2\cos\frac B2+\sin\frac A2\sin\frac B2=s$. Completing the square,

$$E(s)=\frac U2s^2-2ts=\frac U2\left(s-\frac{2t}U\right)^2-\frac{2t^2}U .$$

If $U\le2t$, the minimum on $0\le s\le1$ is at $s=1$: both electrons occupy the bonding orbital and $E=U/2-2t$. If $U>2t$, the minimum is

$$s=\frac{2t}U,\qquad E_{BS}=-\frac{2t^2}U .$$

Here the up electron favours one site and the down electron the other. Exchanging the sites gives a second solution of equal energy, so each solution breaks the symmetry of $H$.

The triplet state $a_\uparrow^\dagger b_\uparrow^\dagger|0\rangle$ is itself a determinant. Hopping is blocked by the Pauli principle and no site is doubly occupied, so its Hartree-Fock energy is the exact value, zero. For $U>2t$ the broken-symmetry splitting is thus $J_{BS}=2t^2/U$.

## Part (c)

**Question.** Find the ratio $J_{BS}/J$ for $U>2t$, its limit at large $U/t$, and the leading correction. Does the absolute error also survive in that limit?

**Answer.** Using the second form of $J$,

$$\frac{J_{BS}}J=\frac{2t^2}U\,\frac{\sqrt{U^2+16t^2}+U}{8t^2}=\frac14\left[1+\sqrt{1+\frac{16t^2}{U^2}}\right].$$

Since $\sqrt{1+y}=1+y/2+\dots$ with $y=16t^2/U^2$,

$$\frac{J_{BS}}J=\frac12+\frac{2t^2}{U^2}+\dots\;\longrightarrow\;\frac12 .$$

Broken-symmetry Hartree-Fock recovers half the exact splitting in the limit, and more than half at any finite $U/t$. At the onset $U=2t$ the ratio is $(1+\sqrt5)/4\approx0.81$. Below the onset the splitting is $2t-U/2$, and the ratio rises to 1 as $U\to0$.

| $U/t$ | $J/t$ | Hartree-Fock splitting$/t$ | ratio |
|---|---|---|---|
| 1 | 1.562 | 1.500 | 0.961 |
| 3 | 1.000 | 0.667 | 0.667 |
| 10 | 0.385 | 0.200 | 0.519 |
| 50 | 0.0799 | 0.0400 | 0.501 |

The absolute error does not survive. Because the triplet is exact, $J-J_{BS}$ equals the error in the energy of the broken-symmetry state, and it tends to $2t^2/U$, which vanishes. The total energy becomes accurate while the splitting stays wrong by half, relative to its exact value, because the splitting vanishes at the same rate as the error.

## Part (d)

**Question.** Eliminate the ionic states at large $U$ and identify the process that the determinant misses.

**Answer.** Expand an eigenstate with amplitudes $c_1,c_2,c_A,c_B$. The equation for $c_A$ is $Ec_A=Uc_A-t(c_1+c_2)$, and that for $c_B$ has the same form. Hence

$$c_A=c_B=\frac{t(c_1+c_2)}{U-E}.$$

Inserting this in $Ec_1=-t(c_A+c_B)$, and likewise for $c_2$, and neglecting $E$ beside $U$, gives

$$E\begin{pmatrix}c_1\\c_2\end{pmatrix}=-\frac{2t^2}U\begin{pmatrix}1&1\\1&1\end{pmatrix}\begin{pmatrix}c_1\\c_2\end{pmatrix}.$$

The diagonal element describes an electron that hops to the other site and returns. In the off-diagonal element the other electron makes the second hop, and the two spins end up exchanged. The singlet, $c_1=c_2$, gains from both and has energy $-4t^2/U$. In the triplet, $c_1=-c_2$, they cancel.

A determinant is a product of an up and a down orbital, so $c_1=u_ad_b$, $c_2=u_bd_a$, $c_A=u_ad_a$ and $c_B=u_bd_b$. These obey

$$c_1c_2=c_Ac_B .$$

Large $U$ forces $c_A$ and $c_B$ to be small, of order $t/U$. One covalent amplitude must then be near 1 and the other of order $t^2/U^2$. The spin pattern is frozen: the determinant collects the diagonal gain $-2t^2/U$ but not the exchange gain of equal size. The missing half is the energy of the spin-exchange process.

## Part (e)

**Question.** Find $\langle S^2\rangle$ in the broken-symmetry state. Use it to obtain the splitting $J_P$ of the state's singlet component, and compare $J_P$ with $J$.

**Answer.** With $A+B=\pi$ and $\alpha=A/2$, the orbitals are $u=\cos\alpha\,a+\sin\alpha\,b$ and $d=\sin\alpha\,a+\cos\alpha\,b$, with $s=\sin2\alpha$. Their product is

$$\cos^2\!\alpha\,|1\rangle+\sin^2\!\alpha\,|2\rangle+\sin\alpha\cos\alpha\,(|A\rangle+|B\rangle).$$

The amplitude on $|T_0\rangle$ is $(\cos^2\alpha-\sin^2\alpha)/\sqrt2=\cos2\alpha/\sqrt2$. The triplet weight is therefore $w_T=(1-s^2)/2$ and the singlet weight $w_S=(1+s^2)/2$. Since $S^2$ equals 2 in a triplet and 0 in a singlet,

$$\langle S^2\rangle=2w_T=1-s^2 .$$

$H$ conserves spin, so there is no cross term between the components. If $E_P$ is the energy of the normalized singlet component, then $E_{BS}=w_SE_P+w_TE_T=w_SE_P$. Therefore, for $U\ge 2t$,

$$J_P=-E_P=\frac{J_{BS}}{w_S}=\frac{2J_{BS}}{2-\langle S^2\rangle}=\frac{4t^2/U}{1+4t^2/U^2}=\frac{4t^2U}{U^2+4t^2}.$$

The singlet component is a trial state for the exact singlet, so $E_P\ge E_S$ and $J_P\le J$. With $x=t^2/U^2$, the expansions are

$$J=\frac{4t^2}U(1-4x+32x^2-\dots),\qquad J_P=\frac{4t^2}U(1-4x+16x^2-\dots).$$

The relative error is $(J-J_P)/J\approx16t^4/U^4$. Projection restores the missing half because the singlet component contains $|1\rangle$ and $|2\rangle$ with equal amplitudes. It works less well near the onset: at $U=2t$, $J_P=t$ against $J=(\sqrt5-1)t\approx1.24t$, since there the determinant has no triplet part to remove.

## Part (f)

**Question.** Two carbon dangling bonds face each other across a silicon vacancy in 4H-SiC whose other two bonds are passivated. Take the rough values $t=0.20$ eV and $U=2.0$ eV. Evaluate the splittings, and the triplet population at 450 K that each implies.

**Answer.** The exact splitting is

$$J=\tfrac12\left[\sqrt{4.00+0.64}-2.00\right]\ \text{eV}=77.0\ \text{meV},$$

equivalent to 894 K. Broken-symmetry Hartree-Fock gives $J_{BS}=2(0.04)/2.0$ eV $=40.0$ meV, or 464 K, a ratio of 0.519. The overlap is $s=0.20$, so $\langle S^2\rangle=0.96$: the state is 52% singlet and 48% triplet. Projection gives $J_P=2(40.0)/(2-0.96)=76.9$ meV.

If both electrons are forced into the bonding orbital, the energy is $U/2-2t=0.60$ eV above the triplet, and even the order of the levels is wrong.

The ionic states lie about 2 eV up and are empty at 450 K, where $kT=38.8$ meV. With three triplet states and one singlet,

$$p_T=\frac{3}{3+e^{J/kT}} .$$

The exact splitting gives $p_T=0.29$, the broken-symmetry splitting $0.52$. The error in the splitting thus changes the predicted state of the defect from mostly singlet to about half triplet.

## Part (g)

**Question.** Estimate the effect of intersite repulsion, direct exchange, an electric field of 3 MV/cm along the pair, and the uncertainty of $t$. Take a separation of 0.31 nm and a relative permittivity of 10. Hold $t$ and $U$ fixed except where $t$ itself is varied. How far does the result apply to the real defect?

**Answer.** *Intersite repulsion* adds $Vn_an_b$. For two electrons $n_an_b$ is 1 in a covalent state and 0 in an ionic one, so $Vn_an_b=V-VD$, where $D$ counts doubly occupied sites. Apart from a constant, $U$ becomes $U-V$ in the exact and the Hartree-Fock treatment alike. Screened point charges give $V=0.46$ eV, as do the model orbitals used below, whose value enters the numbers here. Then $J$ rises by 27% to 97.9 meV, $J_{BS}$ becomes 52.1 meV, and the ratio moves to 0.532.

*Direct exchange* with integral $K$ adds $\frac K2(T^2-N)$, where $T=\sum_\sigma(a_\sigma^\dagger b_\sigma+b_\sigma^\dagger a_\sigma)$ and $N=2$; the term $-N$ removes the self-interaction contained in $T^2$. On the triplet $T=0$, giving $-K$. On $|C\rangle$ and $|I\rangle$, $T^2=4$, giving $+K$. The exact splitting falls by $2K$. Orthogonalized 1s-type model orbitals, with their size scaled beforehand so that the on-site repulsion divided by the permittivity equals $U$, give $K=0.25$ meV with full screening and $2.5$ meV with none, so $J$ falls to 76.5 or 72.1 meV. Real dangling bonds are directional and point into the vacancy, and their unscreened $K$ can be several times to ten times larger than that of compact 1s orbitals. These values are therefore not bounds. A $K$ above about 10 meV would outweigh the rise from $V$, and $K=J/2\approx38$ meV would make the triplet the ground state.

*The field* creates a site offset $\Delta=(3\times10^8\ \text{V/m})(0.31\times10^{-9}\ \text{m})e=0.093$ eV. The ionic energies become $U\pm\Delta$, and each ionic state couples to $|C\rangle$ through $-\sqrt2\,t$. To second order in $t$,

$$J\approx2t^2\left[\frac1{U+\Delta}+\frac1{U-\Delta}\right]=\frac{4t^2U}{U^2-\Delta^2}.$$

The predicted relative rise is $\Delta^2/U^2\approx0.2\%$, and diagonalization gives the same to this accuracy. With $V$, screened $K$ and the field together, $J=97.7$ meV and the ratio is 0.532.

*The hopping* matters most. Changing $t$ to 0.15 or 0.25 eV moves $J$ to 44 or 118 meV, because $J$ varies nearly as $t^2$. This range is assumed, not derived, and facing carbon dangling bonds may couple several times more strongly. With $U-V=1.54$ eV, the formula of part (c) gives a ratio of 0.66 at $t=0.5$ eV, and the broken-symmetry solution disappears at $t=(U-V)/2\approx0.77$ eV.

For the real defect, $U=2$ eV is an assumed value, smaller than the gap of roughly 3 eV, and 3 MV/cm is near the breakdown field of the material, so the field effect is sized at an extreme. With the small $K$ of the 1s model, $V$ is the largest of the neglected terms sized here: if $U$ is the screened on-site repulsion alone, including $V$ raises $J$ by 27%. If $U$ was fitted as the energy of the ionic state above the covalent one, $V$ is already included. A bulk permittivity is itself doubtful at 0.31 nm. Density-assisted hopping, which comes from the Coulomb integral $(aa|ab)$, is taken to be included in $t$: each hop occurs with the other electron on one of two equivalent sites, so this term only shifts $t$. Lattice relaxation, spin-orbit coupling and mixing with band states are not sized here. A splitting of order 0.1 eV thus follows from the assumed $t$, $U$ and small $K$ and is not a prediction for the real defect, whereas the ratio near one half is much less sensitive to the parameters while $U-V\gg2t$.

The factor of one half belongs to Hartree-Fock in this model. An approximate density functional has a different energy expression, and doubling its broken-symmetry splitting is not justified by this derivation. The numerical output lists the values used above.

## Computed results

```
U/t  J/t exact  J/t BS    ratio    <S^2>_BS
   1   1.56155   1.50000   0.96058   0.00000
   3   1.00000   0.66667   0.66667   0.55556
   5   0.70156   0.40000   0.57016   0.84000
  10   0.38516   0.20000   0.51926   0.96000
  20   0.19804   0.10000   0.50495   0.99000
  50   0.07987   0.04000   0.50080   0.99840
(ratio - 1/2)*(U/t)^2 at U/t = 50: 1.9968
(1 - J_P/J)*(U/t)^4 at U/t = 50: 15.924
inputs: t = 0.20 eV, U = 2.00 eV, U/t = 10.0
inputs: distance = 0.31 nm, eps_r = 10.0
inputs: field = 3.0 MV/cm, T = 450 K
exact singlet energy = -0.077033 eV
exact splitting J = 77.033 meV = 893.9 K
BS splitting = 40.000 meV = 464.2 K
BS/exact ratio = 0.51926
BS orbital overlap s = 0.2000, <S^2> = 0.9600
BS singlet weight = 0.5200, triplet weight = 0.4800
projected splitting J_P = 76.923 meV
restricted HF energy above triplet = 0.600 eV
covalent matrix: diagonal = -40.000 meV
covalent matrix: spin-flip = -40.000 meV
kT = 38.78 meV
triplet fraction with exact J = 0.2915
triplet fraction with BS splitting = 0.5168
model-orbital overlap before orthogonalization = 0.0242
intersite repulsion V = 0.4643 eV (point charges 0.4645)
direct exchange K: screened 0.2474, bare 2.4741 meV
site offset from field = 0.0930 eV
J with V only = 97.943 meV (+27.14 %)
BS splitting with V only = 52.095 meV
BS/exact ratio with V only = 0.53189
J with screened K only = 76.538 meV
J lowered by bare K = 72.085 meV
J with field only = 77.182 meV (+0.194 %)
V, screened K and field: J = 97.748 meV
V, screened K and field: BS = 52.010 meV
V, screened K and field: ratio = 0.53208
J for t = 0.15 eV: 44.031 meV
J for t = 0.25 eV: 118.034 meV
```
